# The doping that minimizes the conductivity of a semiconductor: verification in Python

```python
"""Minimum conductivity of a semiconductor at fixed temperature.

Result under test: for sigma = e (n mu_n + p mu_p), constant mobilities and
nondegenerate carriers, the minimum lies at n = n_i sqrt(mu_p/mu_n) and
equals 2 e n_i sqrt(mu_n mu_p).
n, p: electron and hole densities (cm^-3); mu_n, mu_p: mobilities (cm^2/V/s);
n_i: constant of the mass-action law n p = n_i^2; sigma in S/cm.
Independent road: parabolic bands filled with Fermi-Dirac statistics,
a sweep of the Fermi level and numerical minimization of sigma.
Material inputs are rough room-temperature values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

TEMPERATURE = 300.0
CHARGE = const.e
KT_EV = const.k * TEMPERATURE / const.e

STEP = 0.05
ROOT_ENERGY = np.arange(1, 221) * STEP


def fermi_integral(eta):
    """Normalized Fermi-Dirac integral of order 1/2, energy = t^2."""
    t2 = ROOT_ENERGY**2
    return 4 / np.sqrt(np.pi) * STEP * np.sum(t2 * expit(eta - t2))


def band_density(mass):
    """Effective density of states in cm^-3 for a mass in electron masses."""
    x = mass * const.m_e * const.k * TEMPERATURE
    return 2 * (x / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


class Bands:
    """Carrier densities as functions of eta = (E_F - E_c)/kT."""

    def __init__(self, n_i, mass_n, mass_p):
        self.nc = band_density(mass_n)
        self.nv = band_density(mass_p)
        self.gap = np.log(self.nc * self.nv / n_i**2)   # in units of kT
        self.center = np.log(n_i / self.nc)

    def carriers(self, eta):
        n = self.nc * fermi_integral(eta)
        p = self.nv * fermi_integral(-self.gap - eta)
        return n, p

    def sigma(self, eta, mu_n, mu_p):
        n, p = self.carriers(eta)
        return CHARGE * (n * mu_n + p * mu_p)

    def minimum(self, mu_n, mu_p):
        scale = self.sigma(self.center, mu_n, mu_p)
        found = minimize_scalar(
            lambda eta: self.sigma(eta, mu_n, mu_p) / scale,
            bounds=(self.center - 5, self.center + 4),
            method="bounded", options={"xatol": 1e-9})
        assert found.success
        n, p = self.carriers(found.x)
        return n, p, self.sigma(found.x, mu_n, mu_p)

    def intrinsic(self):
        def imbalance(eta):
            n, p = self.carriers(eta)
            return np.log(n / p)
        eta = brentq(imbalance, self.center - 5, self.center + 5,
                     xtol=1e-12)
        return self.carriers(eta)[0]


def formula_minimum(n_i, mu_n, mu_p):
    n = n_i * np.sqrt(mu_p / mu_n)
    p = n_i * np.sqrt(mu_n / mu_p)
    return n, p, 2 * CHARGE * n_i * np.sqrt(mu_n * mu_p)


def rel(a, b):
    return abs(a / b - 1)


# Symbolic check of the complete-square form and of the stationary point.
x, ni, a, c = sp.symbols("x n_i mu_n mu_p", positive=True)
sigma_sym = a * x + c * ni**2 / x
square = (sp.sqrt(a * x) - sp.sqrt(c * ni**2 / x))**2
assert sp.simplify(sp.expand(
    sigma_sym - 2 * ni * sp.sqrt(a * c) - square)) == 0
roots = sp.solve(sp.diff(sigma_sym, x), x)
assert len(roots) == 1
assert sp.simplify(roots[0]**2 - ni**2 * c / a) == 0

# Rough inputs: n_i, mu_n, mu_p, density-of-states masses.
materials = {
    "Si": (1.0e10, 1400.0, 450.0, 1.1, 0.9),
    "InSb": (2.0e16, 8.0e4, 8.0e2, 0.014, 0.43),
}

# Nondegenerate case: silicon bands, also with swapped and equal mobilities.
n_i, mu_n, mu_p, mass_n, mass_p = materials["Si"]
silicon = Bands(n_i, mass_n, mass_p)
for m_n, m_p in [(mu_n, mu_p), (mu_p, mu_n), (mu_n, mu_n)]:
    numeric = silicon.minimum(m_n, m_p)
    derived = formula_minimum(n_i, m_n, m_p)
    # A flat minimum fixes the location only to about sqrt(machine epsilon).
    assert rel(numeric[0], derived[0]) < 1e-5
    assert rel(numeric[1], derived[1]) < 1e-5
    assert rel(numeric[2], derived[2]) < 1e-8
    assert np.sign(round(np.log(numeric[1] / numeric[0]), 4)) == \
        np.sign(m_n - m_p)

# Net density of ionized acceptors at the minimum, from neutrality.
n_num, p_num, s_num = silicon.minimum(mu_n, mu_p)
b = mu_n / mu_p
assert rel(p_num - n_num, n_i * (np.sqrt(b) - 1 / np.sqrt(b))) < 1e-4

# Depth of the minimum relative to the numerically found intrinsic point.
n_int = silicon.intrinsic()
s_int = CHARGE * n_int * (mu_n + mu_p)
assert rel(s_num / s_int, 2 * np.sqrt(b) / (1 + b)) < 1e-7

# Slope at the intrinsic point, by central differences in ln n.
h = 1e-4
slope = (silicon.sigma(silicon.center + h, mu_n, mu_p)
         - silicon.sigma(silicon.center - h, mu_n, mu_p)) / (2 * h)
assert rel(slope, CHARGE * n_i * (mu_n - mu_p)) < 1e-6

# Second density that conducts as well as the intrinsic sample.
eta_second = brentq(lambda eta: silicon.sigma(eta, mu_n, mu_p) / s_int - 1,
                    silicon.center - 5, np.log(n_num / silicon.nc),
                    xtol=1e-12)
assert rel(silicon.carriers(eta_second)[0], n_i / b) < 1e-6

print(f"temperature = {TEMPERATURE:.0f} K, kT = {KT_EV:.5f} eV")
for name, (n_i, mu_n, mu_p, mass_n, mass_p) in materials.items():
    bands = Bands(n_i, mass_n, mass_p)
    b = mu_n / mu_p
    n_min, p_min, s_min = formula_minimum(n_i, mu_n, mu_p)
    s_intr = CHARGE * n_i * (mu_n + mu_p)
    n_fd, p_fd, s_fd = bands.minimum(mu_n, mu_p)
    n_int_fd = bands.intrinsic()
    s_int_fd = CHARGE * n_int_fd * (mu_n + mu_p)
    error_min = s_min / s_fd - 1
    error_int = s_intr / s_int_fd - 1
    if name == "InSb":
        # At the minimum the degeneracy corrections are of order one per cent.
        assert rel(n_fd, n_min) < 0.03
        assert rel(s_fd, s_min) < 0.03
        assert abs(error_int) > 2 * abs(error_min)
        assert n_int_fd / bands.nc > 5 * n_fd / bands.nc
    print(f"--- {name} (rough inputs)")
    print(f"n_i = {n_i:.1e} cm^-3")
    print(f"mu_n = {mu_n:.0f}, mu_p = {mu_p:.0f} cm^2/(V s)")
    print(f"b = mu_n/mu_p = {b:.3f}, sqrt(b) = {np.sqrt(b):.3f}")
    print(f"n at minimum = {n_min:.3e} cm^-3")
    print(f"p at minimum = {p_min:.3e} cm^-3")
    print(f"net ionized acceptors at minimum = {p_min - n_min:.3e} cm^-3")
    print(f"sigma_min = {s_min:.3e} S/cm = {100 * s_min:.3e} S/m")
    print(f"sigma_intrinsic = {s_intr:.3e} S/cm")
    print(f"sigma_min/sigma_intrinsic = {s_min / s_intr:.3f}")
    print(f"second density n_i/b = {n_i / b:.3e} cm^-3")
    print(f"masses n, p = {mass_n}, {mass_p} electron masses")
    print(f"gap used in Fermi-Dirac check = {bands.gap * KT_EV:.3f} eV")
    print(f"N_c = {bands.nc:.2e}, N_v = {bands.nv:.2e} cm^-3")
    print(f"Fermi-Dirac n at minimum = {n_fd:.3e} cm^-3")
    print(f"Fermi-Dirac sigma_min = {s_fd:.3e} S/cm")
    print(f"Fermi-Dirac intrinsic density = {n_int_fd:.3e} cm^-3")
    print(f"formula error at minimum = {100 * abs(error_min):.2f} %")
    print(f"formula error at intrinsic = {100 * abs(error_int):.2f} %")

print("OK")
```

Output:

```
temperature = 300 K, kT = 0.02585 eV
--- Si (rough inputs)
n_i = 1.0e+10 cm^-3
mu_n = 1400, mu_p = 450 cm^2/(V s)
b = mu_n/mu_p = 3.111, sqrt(b) = 1.764
n at minimum = 5.669e+09 cm^-3
p at minimum = 1.764e+10 cm^-3
net ionized acceptors at minimum = 1.197e+10 cm^-3
sigma_min = 2.543e-06 S/cm = 2.543e-04 S/m
sigma_intrinsic = 2.964e-06 S/cm
sigma_min/sigma_intrinsic = 0.858
second density n_i/b = 3.214e+09 cm^-3
masses n, p = 1.1, 0.9 electron masses
gap used in Fermi-Dirac check = 1.119 eV
N_c = 2.90e+19, N_v = 2.14e+19 cm^-3
Fermi-Dirac n at minimum = 5.669e+09 cm^-3
Fermi-Dirac sigma_min = 2.543e-06 S/cm
Fermi-Dirac intrinsic density = 1.000e+10 cm^-3
formula error at minimum = 0.00 %
formula error at intrinsic = 0.00 %
--- InSb (rough inputs)
n_i = 2.0e+16 cm^-3
mu_n = 80000, mu_p = 800 cm^2/(V s)
b = mu_n/mu_p = 100.000, sqrt(b) = 10.000
n at minimum = 2.000e+15 cm^-3
p at minimum = 2.000e+17 cm^-3
net ionized acceptors at minimum = 1.980e+17 cm^-3
sigma_min = 5.127e+01 S/cm = 5.127e+03 S/m
sigma_intrinsic = 2.589e+02 S/cm
sigma_min/sigma_intrinsic = 0.198
second density n_i/b = 2.000e+14 cm^-3
masses n, p = 0.014, 0.43 electron masses
gap used in Fermi-Dirac check = 0.171 eV
N_c = 4.16e+16, N_v = 7.08e+18 cm^-3
Fermi-Dirac n at minimum = 1.980e+15 cm^-3
Fermi-Dirac sigma_min = 5.059e+01 S/cm
Fermi-Dirac intrinsic density = 1.849e+16 cm^-3
formula error at minimum = 1.34 %
formula error at intrinsic = 8.18 %
OK
```
